Dear colleague,

Three power readings on a gold line are enough to fix the two parameters of the Kaganov-Lifshitz-Tanatarov law, with one reading left over as a check. Here is the problem, followed by its solution and the error analysis.

THE PROBLEM

The electrons of the line are at temperature Te and its lattice is at Tl = 10 K. P is the net power per volume that passes from electrons to lattice. These readings are made for this exercise and rounded as data are:

Reading 1: Te = 20 K, P = 7.7 × 10¹⁵ W/m³
Reading 2: Te = 300 K, P = 5.1 × 10¹⁸ W/m³
Reading 3: Te = 80 K, P = 6.9 × 10¹⁷ W/m³

Each P has a relative standard error of 3 %, each Te one of 1 %. Rounding is included, all errors are independent, and Tl is taken as free of error. Find the Debye temperature θ and the coupling constant G from readings 1 and 2, test them on reading 3, and deduce the momentum relaxation time τ of the electrons in the classical regime. Give the standard errors.

THE MODEL

The electrons are free, degenerate and of mass m, the free-electron mass. One longitudinal phonon branch has ω = cq, with c the speed of sound, up to a cutoff Q, so that kBθ = ħcQ. I take c to be far below the Fermi velocity, Q below 2kF, and thermal and phonon energies far below the Fermi energy. The squared matrix element for a phonon of wavenumber q is Λq/V, with Λ constant and V the volume. Electrons and phonons each have a thermal distribution, at Te and Tl.

Let f and f′ be the Fermi occupations at energies ε and ε + ħω, and let N(T) = 1/(exp(ħω/kBT) − 1). Emission minus absorption carries the factor

f′(1 − f)[N(Tl) + 1] − f(1 − f′)N(Tl) = (f − f′)[N(Te) − N(Tl)],

because f′(1 − f) = (f − f′)N(Te) and f(1 − f′) = (f − f′)[N(Te) + 1]. The sum over electron states, both spins included, is

(2/V) Σ (f − f′) δ(ε′ − ε − ħω) = [m²/(2π²ħ⁴q)] ∫ (f − f′) dε = m²c/(2π²ħ³),

where ε′ is the energy after absorption and the last integral equals ħω. Multiplying by (2π/ħ)Λq gives the rate at which one mode gains phonons:

γ(q)[N(Te) − N(Tl)], with γ(q) = Λm²cq/(πħ⁴).

Each phonon carries ħcq, and there are q²dq/(2π²) modes per volume. With q = vQ the power is

P = 4Gθ[h(Te) − h(Tl)],
h(T) = ∫₀¹ v⁴ dv/(exp(vθ/T) − 1) = (T/θ)⁵ ∫₀^(θ/T) x⁴ dx/(eˣ − 1),
G = Λm²c kB Q⁴/(8π³ħ⁴).

For both temperatures far above θ, h tends to T/(4θ) plus a constant, and P = G(Te − Tl). For both far below θ, the integral over x tends to 24ζ(5), and P = 96ζ(5)G(Te⁵ − Tl⁵)/θ⁴.

The same coupling sets τ. At a common temperature T far above θ, absorption and emission each have N ≈ kBT/(ħcq), and the collisions are taken as elastic. A collision at the Fermi surface counts with weight 1 − cos φ = q²/(2kF²), φ being the scattering angle. The golden rule then gives

1/τ = [1/(2πħ)] ∫₀^Q q² · Λq · [2kBT/(ħcq)] · [m/(ħ²kFq)] · [q²/(2kF²)] dq
= Λm kBT Q⁴/(8πħ⁴c kF³).

With the electron density n = kF³/(3π²), Λ and Q drop out of the product of G and τ:

G = 3mnc²/(τT).

Since G is constant, so is τT in this regime.

WHY TWO READINGS SUFFICE

Let b(T) = 1/(exp(θ/T) − 1). Differentiating h, including its upper limit, gives

T ∂h/∂T = 5h − b, and θ ∂h/∂θ = −5h + b.

The logarithmic sensitivity of P to θ at fixed G is therefore

s = ∂ln P/∂ln θ = −4 + [b(Te) − b(Tl)]/[h(Te) − h(Tl)].

It tends to −4 far below θ and to 0 far above. Two readings both deep in the cold regime would yield G/θ⁴ alone, and two both deep in the hot regime would yield G alone. One of each kind separates them.

The solution is also unique. Put y = θ/T and g(x) = x eˣ/(eˣ − 1)². Then

(∂h/∂T)/(∂b/∂T) = ∫₀¹ v⁴ g(vy)/g(y) dv.

The logarithmic slope of g is d ln g/d ln x = 1 − x coth(x/2), which falls as x grows, since x coth(x/2) has the derivative (sinh x − x)/(2 sinh²(x/2)) > 0. Hence g(vy)/g(y) rises with y for v < 1, and the ratio (∂b/∂T)/(∂h/∂T) rises with T. The fraction in s is the average of this ratio between Tl and Te, with the positive weight ∂h/∂T. At fixed Tl it therefore rises with Te, and so does s.

With subscripts for the readings, d ln(P₂/P₁)/d ln θ = s₂ − s₁ > 0. As θ runs from 0 to infinity, the model's P₂/P₁ climbs from the ratio of the differences Te − Tl, here 29.0, to that of the differences Te⁵ − Tl⁵, here 7.84 × 10⁵. A measured ratio between these bounds belongs to one θ.

THE PARAMETERS

The data give P₂/P₁ = 662, which lies between the bounds. G cancels from the ratio, and θ is the root of

h(300 K) − h(10 K) = (P₂/P₁)[h(20 K) − h(10 K)].

Solved numerically, this gives θ = 168 K. Reading 2 then gives

G = P₂/(4θ[h(300 K) − h(10 K)]) = 2.14 × 10¹⁶ W/(m³ K).

HOW THE ERRORS CARRY THROUGH

Let p be the relative error of a power reading and t that of its Te. The model is evaluated at the Te you read, so to first order the inferred parameters obey

δln G + s δln θ = e, with e = p − at,
a = ∂ln P/∂ln Te = [5h(Te) − b(Te)]/[h(Te) − h(Tl)].

The standard error of e is σ = √(σp² + a²σt²), where σp and σt are the standard errors of p and t. At the solution:

Reading 1: s = −3.57, a = 4.75, σ = 5.62 %
Reading 2: s = −0.238, a = 1.24, σ = 3.25 %

In reading 1 the thermometer contributes more than the power meter. In reading 2 it is the other way round.

Solving the two linear equations gives

δln θ = (e₁ − e₂)/(s₁ − s₂),
δln G = (s₁e₂ − s₂e₁)/(s₁ − s₂).

Since e₁ and e₂ are independent, the variances are

var(ln θ) = (σ₁² + σ₂²)/(s₁ − s₂)²,
var(ln G) = (s₁²σ₂² + s₂²σ₁²)/(s₁ − s₂)²,

and the covariance is

cov(ln θ, ln G) = −(s₁σ₂² + s₂σ₁²)/(s₁ − s₂)².

The numbers are:

θ = 168 ± 3.3 K, or 1.9 %
G = (2.14 ± 0.075) × 10¹⁶ W/(m³ K), or 3.5 %

Their correlation coefficient is 0.60. Reading 1 supplies 75 % of the variance of ln θ, so a better thermometer at 20 K is the first thing to seek if you want θ. For G the larger share comes from reading 2.

THE CHECK

With these parameters the model predicts P = 6.74 × 10¹⁷ W/m³ for reading 3. The error of the prediction is δln G + s₃δln θ, or

[(s₃ − s₂)e₁ + (s₁ − s₃)e₂]/(s₁ − s₂).

Adding the independent error of reading 3 itself, with s₃ = −1.01 and σ₃ = 3.61 %, gives a standard error of 4.6 % for the difference. The measured power differs from the prediction by 2.4 % in the logarithm. This is less than one standard error, so reading 3 is consistent with the fit.

THE RELAXATION TIME

This last step needs a density. I take one electron per ion and an assumed n = 6 × 10²⁸ m⁻³. One phonon mode per ion then gives Q = (6π²n)^(1/3), which lies below 2kF as required. From θ follows c = kBθ/(ħQ) = 1440 m/s, and from c and G

τT = 3mnc²/G = 15.8 ps K for T far above θ.

This value belongs to the model with its assumed density. At fixed n, τT varies as θ²/G, so

δln(τT) = 2δln θ − δln G = [(2 + s₂)e₁ − (2 + s₁)e₂]/(s₁ − s₂).

The standard error is 3.3 %. Had I combined the errors of θ and G as if they were independent, I would have found 5.2 %. The positive covariance lowers the error, because θ and G enter τT with opposite signs. An error in n adds one third of its relative size, since c² varies as n^(−2/3) and τT therefore as n^(1/3).

With best wishes,
Your theorist